# Hysteresis-free stability of a ferroelectric in series with a MOS capacitor: test program

```python
"""Stability of a ferroelectric film in series with a MOS capacitor.
Result under test: a state is a free-energy minimum if and only if
    f''(P) + 1/(eb + t*C_M) > 0,
and a full voltage sweep has no hysteresis if this holds at every charge.
P polarisation, Q gate charge per area, f = -a P^2/2 + b P^4/4 Landau energy density,
eb background permittivity, t film thickness, C_M(Q) MOS capacitance per area
(oxide and silicon in series), V gate voltage from flat band. SI units inside.
Material parameters are rough, in the regime of hafnium-zirconium oxide on SiO2/Si.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.special import expit, gamma

q, kB, e0 = sc.e, sc.k, sc.epsilon_0
nm, uC, MVcm = 1e-9, 1e-2, 1e8          # m, C/m^2, V/m
T = 300.0
Vt = kB * T / q
Pr, Ec, eb = 20 * uC, 1.0 * MVcm, 20 * e0
tox, eox, es = 1.0 * nm, 3.9 * e0, 11.7 * e0
NA, ni = 1e24, 1e16                     # m^-3
Cox = eox / tox
a = 1.5 * np.sqrt(3) * Ec / Pr
b = a / Pr**2


def f(P):
    return -a * P**2 / 2 + b * P**4 / 4


def f1(P):
    return -a * P + b * P**3


def f2(P):
    return -a + 3 * b * P**2


# Landau coefficients: zero-field polarisation and largest reverse field
Pfine = np.linspace(0, Pr, 200001)
assert abs(f1(Pr)) < 1e-6 * Ec
assert abs(-f1(Pfine).min() / Ec - 1) < 1e-6

# ---------- silicon: u = surface potential / thermal voltage ----------
r = (ni / NA)**2
LD = np.sqrt(es * Vt / (q * NA))


def bend(u):
    """L_D^2 times the second derivative of u."""
    return -np.expm1(-u) + r * np.expm1(u)


def charge(u):
    s = np.expm1(-u) + u + r * (np.expm1(u) - u)
    return np.sign(u) * es * Vt / LD * np.sqrt(2 * np.maximum(s, 0))


# direct integration of the Poisson equation from the bulk to the surface
for target in (-6.0, 15.0, 42.0):
    start = 1e-3 * np.sign(target)

    def reached(x, y):
        return y[0] - target
    reached.terminal = True
    sol = solve_ivp(lambda x, y: [y[1], bend(y[0])], (0, 100), [start, start],
                    events=reached, rtol=1e-9, atol=1e-12)
    assert len(sol.y_events[0]) == 1
    assert abs(es * Vt / LD * sol.y_events[0][0][1] / charge(target) - 1) < 1e-4

ug = np.linspace(-12.5, -np.log(r) + 12.5, 6200)
Qg = charge(ug)
VMg = Vt * ug + Qg / Cox
Csg = es**2 * Vt * bend(ug) / (LD**2 * Qg)
CMg = 1 / (1 / Cox + 1 / Csg)
assert np.all(np.diff(Qg) > 0) and np.all(CMg > 0) and np.all(CMg < Cox)


def CM(Q):
    return np.interp(Q, Qg, CMg)


def VM(Q):
    u = brentq(lambda x: charge(x) - Q, ug[0], ug[-1])
    return Vt * u + Q / Cox


def Q_of_P(P, ebk=eb):
    return P + ebk * f1(P)


def local_limit(P, setback=0.0):
    cm = 1 / (1 / CM(Q_of_P(P)) + setback / es)
    return (1 / np.abs(f2(P)) - eb) / cm


# ---------- Hessian from the free energy itself ----------
def lowest_curvature(P0, t, ebk=eb):
    Q0, h = Q_of_P(P0, ebk), 1e-4
    W = {j: quad(VM, Q0, Q0 + j * h)[0] if j else 0.0 for j in (-1, 0, 1)}

    def G(i, j):
        P, Q = P0 + i * h, Q0 + j * h
        return t * (f(P) + (Q - P)**2 / (2 * ebk)) + W[j]
    pp = (G(1, 0) - 2 * G(0, 0) + G(-1, 0)) / h**2
    qq = (G(0, 1) - 2 * G(0, 0) + G(0, -1)) / h**2
    pq = (G(1, 1) - G(1, -1) - G(-1, 1) + G(-1, -1)) / (4 * h**2)
    return np.linalg.eigvalsh([[pp, pq], [pq, qq]])[0]


for P0 in np.array([-4.5, 0.0, 1.5, 6.0]) * uC:
    assert lowest_curvature(P0, 0.97 * local_limit(P0)) > 0
    assert lowest_curvature(P0, 1.03 * local_limit(P0)) < 0

# capacitance sum positive, yet unstable, when a*eb > 1
eb_big = 100 * e0
CF_big = (eb_big + 1 / f2(0.0)) / (15 * nm)
assert a * eb_big > 1 and 1 / CF_big + 1 / CM(0.0) > 0
assert lowest_curvature(0.0, 15 * nm, eb_big) < 0

# ---------- thickness limits over all charges ----------
Pn = np.linspace(-0.999, 0.999, 40001) * Pr / np.sqrt(3)
lim = local_limit(Pn)
ic = np.argmin(lim)
t_star, P_crit = lim[ic], Pn[ic]
Q_crit = Q_of_P(P_crit)
t_inv = lim[Pn > 0].min()
t_flat = local_limit(0.0)
t_safe = (1 / a - eb) / Cox
assert t_safe < t_star <= t_inv < t_flat and Q_crit < 0


def V_curve(P, t):
    return t * f1(P) + np.interp(Q_of_P(P), Qg, VMg)


Pc = np.linspace(-0.3, 0.3, 6001)
assert np.all(np.diff(V_curve(Pc, 0.99 * t_star)) > 0)
assert np.any(np.diff(V_curve(Pc, 1.01 * t_star)) < 0)

# ---------- sweeps: the state slides downhill to the nearest minimum ----------
Vs = np.linspace(-3, 3, 2401)


def sweep(t):
    i, out = 0, []
    for V in np.concatenate([Vs, Vs[::-1]]):
        E = (V - VMg) / t
        force = np.interp(Pc, Qg - eb * E, E) - f1(Pc)
        if force[i] > 0:
            i += int(np.argmax(force[i:] <= 0))
        else:
            i -= int(np.argmax(force[i::-1] >= 0))
        out.append(Pc[i])
    n = len(Vs)
    return np.array(out[:n]), np.array(out[n:])[::-1]


t_thin, t_thick = 15 * nm, 25 * nm
up, down = sweep(t_thin)
gap_thin = np.max(np.abs(up - down))
assert t_thin < t_safe and gap_thin <= 2.01 * (Pc[1] - Pc[0])
up, down = sweep(t_thick)
gap_thick = np.max(np.abs(up - down))
pos = np.where(Vs[:-1] > 0)[0]
ju = pos[np.argmax(np.diff(up)[pos])]
jd = pos[np.argmax(np.diff(down)[pos])]
V_up, V_down, P_after = Vs[ju + 1], Vs[jd], up[ju + 1]
Pp = Pn[Pn > 0]
s = f2(Pp) + 1 / (eb + t_thick * CM(Q_of_P(Pp)))
folds = Pp[:-1][s[:-1] * s[1:] < 0]
assert len(folds) == 2
V_fold = V_curve(folds, t_thick)
assert abs(V_up - V_fold[0]) < 0.006 and abs(V_down - V_fold[1]) < 0.006
assert t_star < t_thick < t_flat and V_up > V_down

# ---------- internal voltage gain of the stable film ----------
gains = []
for Q in (0.3 * uC, 1.0 * uC):
    P = brentq(lambda x: Q_of_P(x) - Q, 0, 0.1)
    h = 1e-5
    vm = [VM(Q_of_P(P + d)) for d in (-h, h)]
    v = [t_thin * f1(P + d) + m for d, m in zip((-h, h), vm)]
    CF = (eb + 1 / f2(P)) / t_thin
    gain = 1 / (1 + CM(Q) / CF)
    assert abs((vm[1] - vm[0]) / (v[1] - v[0]) / gain - 1) < 2e-3 and gain > 1
    gains.append(gain)

# ---------- neglected effect: lateral ripples (domains) ----------
# Only ripples uniform in depth are tested. Ripples free to vary in depth set in
# at smaller thickness, so the thicknesses found are upper bounds on the onset.
def restoring(k, t):
    return 1 / (t * k * (eb / np.tanh(k * t) + eox / np.tanh(k * tox)))


h = 0.02 * nm
nf, n = round(t_thin / h), round((t_thin + tox) / h)
eps = np.where(np.arange(n) < nf, eb, eox)
for k in (1e8, 1e9):
    left, right = eps[:-1], eps[1:]
    M = (np.diag((left + right) * (1 / h + k**2 * h / 2))
         - np.diag(right[:-1] / h, 1) - np.diag(right[:-1] / h, -1))
    rhs = np.zeros(n - 1)
    rhs[nf - 1] = 1.0
    phi = np.linalg.solve(M, rhs)[nf - 1]
    assert abs(phi / t_thin / restoring(k, t_thin) - 1) < 2e-3
assert abs(restoring(1e5, t_thin) * (eb + t_thin * Cox) - 1) < 1e-5

ks = np.logspace(6, 10.5, 4000)
g = 1e-10                               # m^3/F, rough


def margin(t, gg):
    return np.min(gg * ks**2 + restoring(ks, t)) - a


t_dom = brentq(lambda t: margin(t, g), 0.3 * nm, t_thin)
t_dom10 = brentq(lambda t: margin(t, 10 * g), 0.3 * nm, t_thin)
k_soft = ks[np.argmin(g * ks**2 + restoring(ks, t_thin))]
g_need = np.max((a - restoring(ks, t_thin)) / ks**2)
assert margin(t_thin, g) < 0 and t_dom < t_safe

# ---------- other neglected effects ----------
setback = 1.0 * nm
t_set = local_limit(Pn, setback).min()
Nv = 2 * (2 * np.pi * 1.1 * sc.m_e * kB * T / sc.h**2)**1.5


def fermi(j, eta):
    top = max(eta, 0) + 40
    val = quad(lambda x: x**j * expit(eta - x), 0, top, limit=200)[0]
    return val / gamma(j + 1)


p_class = Q_crit**2 / (2 * es * kB * T)
eta = brentq(lambda x: fermi(1.5, x) - p_class / Nv, -5, 60)
Cs_deg = es * q * Nv * fermi(0.5, eta) / abs(Q_crit)
CM_deg = 1 / (1 / Cox + 1 / Cs_deg)
t_deg = (1 / abs(f2(P_crit)) - eb) / CM_deg
T0, Tcold = 700.0, 250.0
a_cold = a * (T0 - Tcold) / (T0 - T)
t_cold = (1 / a_cold - eb) / Cox
Q_on = 1.0 * uC
F_on = Q_on / eox
barrier, m_t = 3.1 * q, 0.4 * sc.m_e
drop = barrier**1.5 - (barrier - q * F_on * tox)**1.5
J = (q**3 * F_on**2 / (8 * np.pi * sc.h * barrier)
     * np.exp(-4 * np.sqrt(2 * m_t) * drop / (3 * sc.hbar * q * F_on)))
F_bd = 10 * MVcm


def show(label, value, unit, fmt=".3f"):
    print(f"{label}: {value:{fmt}} {unit}")


show("temperature", T, "K", ".0f")
show("remanent polarisation P_r (rough)", Pr / uC, "uC/cm2", ".1f")
show("single-domain coercive field E_c (rough)", Ec / MVcm, "MV/cm", ".1f")
show("background relative permittivity (rough)", eb / e0, "", ".0f")
show("SiO2 thickness", tox / nm, "nm", ".1f")
show("SiO2 and Si relative permittivities", eox / e0, f"and {es/e0:.1f}", ".1f")
show("acceptor density", NA * 1e-6, "cm-3", ".1e")
show("intrinsic density (rough)", ni * 1e-6, "cm-3", ".1e")
show("Landau a", a, "m/F", ".4e")
show("Landau b", b, "m5/(F C2)", ".4e")
show("1/a divided by vacuum permittivity", 1 / (a * e0), "", ".2f")
show("product a*eb", a * eb, "")
show("oxide capacitance C_ox", Cox * 100, "uF/cm2")
show("flat-band MOS capacitance", CM(0.0) * 100, "uF/cm2")
show("smallest MOS capacitance", CMg.min() * 100, "uF/cm2")
show("safe thickness t_safe", t_safe / nm, "nm", ".2f")
show("exact uniform limit t* (accumulation side)", t_star / nm, "nm", ".2f")
show("limit on inversion side only", t_inv / nm, "nm", ".2f")
show("limit from flat-band test alone", t_flat / nm, "nm", ".2f")
show("polarisation at t*", P_crit / uC, "uC/cm2", ".2f")
show("gate charge at t*", Q_crit / uC, "uC/cm2", ".2f")
show("MOS capacitance at that charge", CM(Q_crit) * 100, "uF/cm2")
show("thin film", t_thin / nm, "nm", ".0f")
show("thin film, |C_F| at zero charge", (1/a - eb) / t_thin * 100, "uF/cm2")
show("thin film, largest up-down gap in P", gap_thin / uC, "uC/cm2")
show("polarisation grid step of the sweep", (Pc[1] - Pc[0]) / uC, "uC/cm2")
show("thin film gain at Q = 0.3 uC/cm2", gains[0], "")
show("thin film gain at Q = 1.0 uC/cm2", gains[1], "")
show("thick film", t_thick / nm, "nm", ".0f")
show("thick film, |C_F| at zero charge", (1/a - eb) / t_thick * 100, "uF/cm2")
show("thick film, largest up-down gap in P", gap_thick / uC, "uC/cm2", ".2f")
show("inversion loop, up jump swept", V_up, f"V; fold {V_fold[0]:.4f} V", ".4f")
show("inversion loop, down jump swept", V_down, f"V; fold {V_fold[1]:.4f} V", ".4f")
show("inversion loop width from folds", V_fold[0] - V_fold[1], "V", ".4f")
show("polarisation after up jump", P_after / uC, "uC/cm2", ".2f")
show("oxide field after up jump", Q_of_P(P_after) / eox / MVcm, "MV/cm", ".1f")
show("oxide field at t* charge", abs(Q_crit) / eox / MVcm, "MV/cm", ".1f")
show("charge at rough breakdown field 10 MV/cm", F_bd * eox / uC, "uC/cm2", ".2f")
show("oxide field at Q = 1.0 uC/cm2", F_on / MVcm, "MV/cm", ".2f")
show("tunnel current there (rough, low estimate)", J * 1e-4, "A/cm2", ".1e")
show("time for it to carry that charge", Q_on / J * 1e9, "ns", ".1f")
show("classical surface holes / N_v at t* charge", p_class / Nv, "", ".1f")
show("limit at t* charge, degenerate holes", t_deg / nm, "nm", ".2f")
show("uniform limit with 1 nm carrier set-back", t_set / nm, "nm", ".2f")
show("t_safe at 250 K (rough Curie point 700 K)", t_cold / nm, "nm", ".2f")
show("gradient coefficient g (rough)", g, "m3/F", ".1e")
show("upper bound on domain-limited thickness for g", t_dom / nm, "nm", ".2f")
show("upper bound on domain-limited thickness for 10 g", t_dom10 / nm, "nm", ".2f")
show("softest depth-uniform ripple wavelength, 15 nm film", 2 * np.pi / k_soft / nm, "nm", ".2f")
show("lower bound on g needed to keep 15 nm film uniform", g_need, "m3/F", ".2e")
print("all tests passed")
```

Printed output:

```
temperature: 300 K
remanent polarisation P_r (rough): 20.0 uC/cm2
single-domain coercive field E_c (rough): 1.0 MV/cm
background relative permittivity (rough): 20 
SiO2 thickness: 1.0 nm
SiO2 and Si relative permittivities: 3.9 and 11.7
acceptor density: 1.0e+18 cm-3
intrinsic density (rough): 1.0e+10 cm-3
Landau a: 1.2990e+09 m/F
Landau b: 3.2476e+10 m5/(F C2)
1/a divided by vacuum permittivity: 86.94 
product a*eb: 0.230 
oxide capacitance C_ox: 3.453 uF/cm2
flat-band MOS capacitance: 1.461 uF/cm2
smallest MOS capacitance: 0.296 uF/cm2
safe thickness t_safe: 17.16 nm
exact uniform limit t* (accumulation side): 19.86 nm
limit on inversion side only: 20.12 nm
limit from flat-band test alone: 40.56 nm
polarisation at t*: -2.16 uC/cm2
gate charge at t*: -1.67 uC/cm2
MOS capacitance at that charge: 3.125 uF/cm2
thin film: 15 nm
thin film, |C_F| at zero charge: 3.951 uF/cm2
thin film, largest up-down gap in P: 0.010 uC/cm2
polarisation grid step of the sweep: 0.010 uC/cm2
thin film gain at Q = 0.3 uC/cm2: 1.137 
thin film gain at Q = 1.0 uC/cm2: 3.100 
thick film: 25 nm
thick film, |C_F| at zero charge: 2.371 uF/cm2
thick film, largest up-down gap in P: 8.84 uC/cm2
inversion loop, up jump swept: 0.9400 V; fold 0.9399 V
inversion loop, down jump swept: 0.7525 V; fold 0.7535 V
inversion loop width from folds: 0.1864 V
polarisation after up jump: 8.74 uC/cm2
oxide field after up jump: 20.6 MV/cm
oxide field at t* charge: 4.8 MV/cm
charge at rough breakdown field 10 MV/cm: 3.45 uC/cm2
oxide field at Q = 1.0 uC/cm2: 2.90 MV/cm
tunnel current there (rough, low estimate): 6.1e+01 A/cm2
time for it to carry that charge: 16.5 ns
classical surface holes / N_v at t* charge: 11.2 
limit at t* charge, degenerate holes: 21.69 nm
uniform limit with 1 nm carrier set-back: 25.83 nm
t_safe at 250 K (rough Curie point 700 K): 14.69 nm
gradient coefficient g (rough): 1.0e-10 m3/F
upper bound on domain-limited thickness for g: 2.61 nm
upper bound on domain-limited thickness for 10 g: 7.35 nm
softest depth-uniform ripple wavelength, 15 nm film: 5.65 nm
lower bound on g needed to keep 15 nm film uniform: 9.91e-09 m3/F
all tests passed
```
